# Bisection on Tabulated Free Energies: Continuous Etching or Solid Fluoride on HfO2

## The result

Let HfO2 be exposed to HF, H2O and HfF4 at imposed partial pressures. Three reactions decide what happens to the hafnium:

- gas route (g): HfO2(s) + 4HF → HfF4(g) + 2H2O
- solid route (s): HfO2(s) + 4HF → HfF4(s) + 2H2O
- sublimation (sub): HfF4(s) → HfF4(g)

Let \(D_g\), \(D_s\) and \(D_{sub}\) be their free-energy changes per mole of Hf at the imposed pressures, and \(T_g\), \(T_s\) and \(T_{sub}\) the temperatures where these vanish. If the gas route and sublimation are endothermic and the solid route is exothermic over the range searched, then

\[
\text{vapour is the stable product (continuous etching) only for } T>\max(T_g,T_{sub}),
\]
\[
\text{solid fluoride is the stable product for } T<\min(T_s,T_{sub}).
\]

Any interval between the two limits belongs to stable oxide. The zero of \(D_g\) alone therefore does not separate etching from fluoride formation: the gas route can be downhill while the solid route is further downhill. In the example below, built on rough inputs, \(T_g\) is about 475 K, but the etching limit is \(T_{sub}\), about 686 K; the size of this gap depends strongly on the oxide enthalpy, as the section on input error shows.

These are equilibrium limits. They name the stable product, not how fast it forms. Between \(T_g\) and \(T_{sub}\) the gas route is still downhill, but its vapour is supersaturated with respect to solid HfF4, so etching at the imposed pressure could persist there only as a metastable process in which the solid fails to form.

## The function whose zero is sought

Take the gases as ideal, the solids as pure, and \(p^\circ=1\) bar. A closed mixture of volume \(V\) has the Helmholtz energy

\[
A=\sum_{gas}n_i\left[G_i^\circ+RT\ln\frac{n_iRT}{Vp^\circ}-RT\right]+\sum_{solid}n_iG_i^\circ ,
\]

where the small \(pV\) term of the solids is dropped. Let the reaction advance by \(d\xi\), so that \(dn_i=\nu_i\,d\xi\), with \(\nu_i\) positive for products. Differentiating \(n_i\ln n_i\) gives \(\ln n_i+1\); the extra \(+RT\) cancels the \(-RT\) in the bracket. Since \(n_iRT/V=p_i\),

\[
D=\frac{dA}{d\xi}=\Delta G^\circ(T)+RT\ln Q,\qquad Q=\prod_{gas}\left(\frac{p_i}{p^\circ}\right)^{\nu_i}.
\]

With pressures in bar, the three quotients are

\[
Q_g=\frac{p_{HfF_4}\,p_{H_2O}^2}{p_{HF}^4},\qquad Q_s=\frac{p_{H_2O}^2}{p_{HF}^4},\qquad Q_{sub}=p_{HfF_4}.
\]

A negative \(D\) means that the reaction runs forward. Adding the solid route and sublimation gives the gas route, so \(D_g=D_s+D_{sub}\).

## Building the table

For \(N\) ideal-gas molecules with molecular partition function \(q\), Stirling's formula gives \(A=-NkT[\ln(q/N)+1]\). Adding \(pV=NkT\) gives \(G=-NkT\ln(q/N)\). At \(p^\circ\) the volume is \(NkT/p^\circ\), so per mole

\[
G_{th}=-RT\ln\left[\left(\frac{2\pi mkT}{h^2}\right)^{3/2}\frac{kT}{p^\circ}\,q_{rot}\right]+RT\sum_j\ln\left(1-e^{-\theta_j/T}\right).
\]

Here \(\theta_j=hc\tilde\nu_j/k\) for a mode of wavenumber \(\tilde\nu_j\), and energies are counted from the vibrational ground state. With classical rotation, \(q_{rot}\) is proportional to \(T\) for HF and to \(T^{3/2}\) for H2O and HfF4. Solids keep the vibrational sum alone.

The enthalpy follows from \(H=-T^2\,d(G/T)/dT\). A factor \(T^n\) inside the first logarithm contributes \(nRT\), and a vibration contributes \(R\theta_j/(e^{\theta_j/T}-1)\). The tabulated quantity is

\[
G^\circ(T)=H_{ref}+G_{th}(T)-H_{th}(298.15\ \mathrm K),
\]

so that \(H_{ref}\) is the enthalpy at 298.15 K.

Only reaction differences matter. Adding a constant for each atom of an element changes no balanced reaction. There are four such constants, enough to set \(H_{ref}\) of HfO2, HF and H2O to zero. What remains is −200 kJ/mol for solid HfF4 and +60 kJ/mol for its vapour. These are rough, rounded values, as are the wavenumbers and bond lengths listed in the numerical output. Some of the resulting reaction energies, in kJ/mol, are:

| T (K) | gas | solid | sub |
|---|---:|---:|---:|
| 400 | 78.93 | −95.69 | 174.62 |
| 500 | 84.39 | −69.56 | 153.95 |
| 600 | 90.19 | −43.45 | 133.64 |
| 700 | 96.27 | −17.35 | 113.62 |
| 800 | 102.48 | 8.62 | 93.86 |

The second decimal serves the error analysis; the thermochemistry does not deserve it.

## One root at most, also after interpolation

At fixed pressures \(D/T=\Delta G^\circ/T+R\ln Q\), and the last term is constant. With \(d\Delta G^\circ/dT=-\Delta S^\circ\),

\[
\frac{d}{dT}\frac{D}{T}=\frac{-T\Delta S^\circ-\Delta G^\circ}{T^2}=-\frac{\Delta H^\circ}{T^2}.
\]

If \(\Delta H^\circ\) keeps one sign, \(D/T\) is strictly monotone. Since \(T>0\), \(D\) has the same zeros, hence at most one.

Linear interpolation preserves this property under a condition that can be read from the table. Within a cell the interpolant is \(a+bT\), so

\[
\frac{D}{T}=\frac aT+b+R\ln Q,\qquad \frac{d}{dT}\frac DT=-\frac{a}{T^2}.
\]

The derivative has one sign in the cell, and that sign is fixed by the two node values. If the node values of \(\Delta G^\circ/T\) are monotone through the table, the interpolated \(D/T\) is monotone throughout. All three columns satisfy this between 300 and 1200 K.

A root exists in the table if \(D\) changes sign between its ends. For the gas route the end values are 73.91 and 128.16 kJ/mol, which requires

\[
-\frac{73.91}{R\cdot300}<\ln Q_g<-\frac{128.16}{R\cdot1200},
\]

or \(-29.6<\ln Q_g<-12.8\) with \(R=8.314\times10^{-3}\) kJ/(mol K). At standard pressures \(\ln Q_g=0\), and the gas route is uphill throughout the table. With HF at or below 1 bar, it can run downhill within the table only if \(p_{HfF_4}\,p_{H_2O}^2\) is below about \(3\times10^{-6}\) bar³; one low product pressure can be enough.

## The algorithm

1. Form \(\Delta G^\circ\) at the nodes for the three reactions and check that \(\Delta G^\circ/T\) is monotone.
2. Compute \(\ln Q\) from the chosen pressures.
3. Evaluate \(D\) at both ends. If the signs agree, report that the range has no crossing, together with the sign.
4. Otherwise evaluate \(D\) at the midpoint and keep the half whose ends differ in sign. Repeat until the bracket is narrower than the tolerance.
5. Combine the three roots through the maximum and minimum given at the start.

After \(n\) halvings the bracket has width \((T_b-T_a)/2^n\). For a range of 900 K and a tolerance of 0.01 K, \(n=16\) leaves 0.014 K and \(n=17\) leaves 0.007 K, so 17 halvings are needed. The midpoint of the last bracket is then within 0.004 K of the interpolant's root.

## Why two roots must be combined

Hafnium can remain oxide, become solid fluoride, or leave as vapour at the imposed pressure. Relative to oxide, the free energies are \(0\), \(D_s\) and \(D_g\), and the lowest is favoured. Vapour is lowest if \(D_g<0\) and \(D_g-D_s=D_{sub}<0\). Both reactions are endothermic, so each condition holds above its own root. This gives \(T>\max(T_g,T_{sub})\). Solid fluoride is lowest if \(D_s<0\) and \(D_{sub}>0\). The solid route is exothermic, so this means \(T<\min(T_s,T_{sub})\).

The order of the roots follows from the common value \(D_g=D_s\) at \(T_{sub}\). If it is negative, the gas route has already crossed zero and the solid route has yet to do so:

\[
T_g<T_{sub}<T_s .
\]

Both limits then equal \(T_{sub}\), and fluoride gives way directly to etching. If the common value is positive, the order is \(T_s<T_{sub}<T_g\), and oxide is stable between \(T_s\) and \(T_g\).

The two orders meet when \(D_s(T_{sub})=0\). Writing this out,

\[
\Delta G_s^\circ+2RT_{sub}\ln\frac{p_{H_2O}}{p^\circ}-4RT_{sub}\ln\frac{p_{HF}}{p^\circ}=0,
\]
\[
p_{H_2O}^*=p^\circ\left(\frac{p_{HF}}{p^\circ}\right)^2\exp\left[-\frac{\Delta G_s^\circ(T_{sub})}{2RT_{sub}}\right].
\]

Below this water pressure the etching limit is \(T_{sub}\), which depends on the HfF4 pressure but not on HF or water.

To test the classification, 300 random pressure sets were drawn uniformly in the logarithm from \(10^{-2}\) to 10 Torr HF, \(10^{-5}\) to 1 Torr H2O and \(10^{-9}\) to \(10^{-3}\) Torr HfF4. All three roots lay in the table for 108 sets, 82 in the first order and 26 in the second; the other sets were skipped. For these 108, a direct search for the lowest free energy, every 2 K and without the interpolated table, agreed at all temperatures more than 3 K from a root.

## Worked example: a dry and a wetter gas

Take 1 Torr HF, \(10^{-3}\) Torr H2O and \(10^{-6}\) Torr HfF4. The logarithms of these pressures in bar are −6.620, −13.528 and −20.436, so

\[
\ln Q_g=-20.436+2(-13.528)-4(-6.620)\approx-21.01 .
\]

The first midpoint, 750 K, gives \(D_g=-31.6\) kJ/mol, so the root lies below it. The next, 525 K, gives −5.9; then 412.5 K gives +7.6 and 468.75 K gives +0.8. The root is now between 468.75 and 525 K.

Because the interpolant is linear, the end point can be checked by hand. Between 400 and 500 K the slope is \((84.39-78.93)/100=0.0546\) kJ/(mol K), and the intercept is \(78.93-400(0.0546)=57.09\) kJ/mol. With \(R\ln Q_g=-0.1747\) kJ/(mol K),

\[
57.09+(0.0546-0.1747)T_g=0,\qquad T_g\approx475\ \mathrm K.
\]

The other searches give \(T_{sub}=685.6\) K and \(T_s=781.2\) K. This is the first order, and the etching limit is about 686 K, or 412 °C.

At 573 K the distinction matters. There \(D_g=-11.5\) kJ/mol, which taken alone would suggest etching. But \(D_s=-53.2\) kJ/mol, lower by 41.8 kJ/mol, so solid fluoride is the stable product.

At \(T_{sub}\), interpolation gives \(\Delta G_s^\circ\approx-21.1\) kJ/mol, and \(2RT_{sub}\approx11.4\) kJ/mol. The factor \(p_{HF}^2/p^\circ\) is \(1.33\times10^{-3}\) Torr, so

\[
p_{H_2O}^*\approx(1.33\times10^{-3})\,e^{21.1/11.4}\approx8.5\times10^{-3}\ \mathrm{Torr}.
\]

Now raise the water pressure to 0.02 Torr and hold the other two fixed. The roots become \(T_s=654\) K, \(T_{sub}=686\) K and \(T_g=842\) K. Fluoride is stable below 654 K, oxide from 654 to 842 K, and continuous etching is possible above 842 K.

## Numerical error

Let \(f=\Delta G^\circ\) and let \(L\) be its linear interpolant on a cell \([a,b]\) of width \(h\). For a chosen \(T\) inside, define

\[
\phi(s)=f(s)-L(s)-K(s-a)(s-b),
\]

with \(K\) chosen so that \(\phi(T)=0\). Then \(\phi\) vanishes at \(a\), \(T\) and \(b\). By Rolle's theorem \(\phi'\) vanishes twice and \(\phi''\) once, at some \(c\), so \(f''(c)=2K\) and

\[
f(T)-L(T)=\tfrac12f''(c)(T-a)(T-b).
\]

The product is largest in magnitude at mid-cell, where it is \(h^2/4\). Since \(f''=-d\Delta S^\circ/dT=-\Delta C_p/T\),

\[
|f-L|\le\frac{h^2}{8}\max\left|\frac{\Delta C_p}{T}\right|.
\]

Rounding each entry to 0.01 kJ/mol adds at most \(0.005\sum|\nu_i|\), which is 0.04 kJ/mol for the gas route. The total bound in the cell containing \(T_g\) is 0.101 kJ/mol.

To convert this into temperature, note that at a root \(D=0\), so the derivative of \(D/T\) gives \(dD/dT=-\Delta H^\circ/T\). The interpolant's intercept found above gives \(\Delta H^\circ\approx57\) kJ/mol, the slope is about −0.12 kJ/(mol K), and the bound corresponds to roughly 0.8 K. The actual difference between the table root, 475.38 K, and that of the continuous model, 475.01 K, is 0.37 K.

Its sign can be traced. Successive 100 K increments of \(\Delta G_g^\circ\) grow from 5.02 to 5.46 to 5.80 kJ/mol. The function is convex, its chord lies above it, and the falling \(D_g\) reaches zero late. The mean second difference, 0.39 kJ/mol per \((100\ \mathrm K)^2\), gives an error of \(\tfrac12(0.39\times10^{-4})(75.4)(24.6)\approx0.036\) kJ/mol, or 0.3 K. The remainder is within the rounding allowance.

## Input error

Differentiating \(\Delta G^\circ/T+R\ln Q=0\) along the root gives

\[
-\frac{\Delta H^\circ}{T^2}\,dT+R\,d\ln Q=0,\qquad \frac{dT}{d\ln Q}=\frac{RT^2}{\Delta H^\circ}.
\]

A tenfold increase of \(Q\) therefore shifts \(T_g\), \(T_s\) and \(T_{sub}\) by about +77, −59 and +36 K. These are local slopes. The wetter case multiplies \(Q_g\) by \(20^2=400\), or 2.6 decades, for which the slope predicts a rise of 199 K; the computed rise is 366 K. Integrating at constant enthalpy does better:

\[
\frac1{T_2}=\frac1{T_1}-\frac{R}{\Delta H^\circ}\ln\frac{Q_2}{Q_1}.
\]

With 57 kJ/mol this gives about 810 K against the computed 842 K. The rest comes mainly from the fall of \(\Delta H^\circ\) with temperature: the cell intercept \(a\), which is the interpolant's enthalpy, drops from 57.1 to 51.9 kJ/mol between the two roots.

An enthalpy error \(\delta H\) at fixed entropy adds \(\delta H\) to \(D\). Dividing by the slope gives \(\delta T\approx T\,\delta H/\Delta H^\circ\). For errors of ∓10 kJ/mol the recomputed \(T_g\) is 392 or 560 K, while \(T_{sub}\) is 659 or 713 K. The gas root is the more fragile because its enthalpy is small. The water pressure that separates the two orders is sensitive as well: at fixed \(T_{sub}\), an error of 10 kJ/mol in \(\Delta G_s^\circ\) changes \(p_{H_2O}^*\) by a factor \(e^{10/11.4}\approx2.4\). With inputs this rough, the order of the roots is secure only well away from that pressure. The 10 kJ/mol is an illustration, not a bound. Making the oxide more stable by 24 kJ/mol raises \(D_g\) and \(D_s\) together and brings all three roots of the dry example to about 686 K, and compiled formation enthalpies of HfO2 differ by about this much (roughly −1118 and −1145 kJ/mol). The gap between \(T_g\) and \(T_{sub}\) in the example is therefore not an established property of real HfO2. A finer table would not help: for the gas root, the shift caused by a 10 kJ/mol error is some two hundred times the interpolation error.

## Sublimation rate and the real process

The HfF4 pressure can be tied to a removal rate. In a gas of number density \(n=p/kT\), the one-way flux onto a plane is

\[
J=n\int_0^\infty v\sqrt{\frac{m}{2\pi kT}}\,e^{-mv^2/2kT}\,dv=n\sqrt{\frac{kT}{2\pi m}}=\frac{p}{\sqrt{2\pi mkT}} .
\]

At equilibrium, evaporation balances condensation. With unit sticking probability, \(J\) at the saturation pressure is thus the largest sublimation flux. For an oxide density of 10 g/cm³ it corresponds to 1.8 nm of oxide per minute at 686 K, but \(3\times10^{-4}\) nm/min at 573 K and \(5\times10^{-9}\) nm/min at \(T_g\). The low-temperature values are orders of magnitude only: an error of 10 kJ/mol in the sublimation enthalpy changes the rate at 573 K by a factor of about 8. The net rate vanishes if the surrounding HfF4 is itself at saturation; the maximum requires the product to be pumped away. Choosing \(10^{-8}\) or \(10^{-4}\) Torr HfF4 instead moves \(T_{sub}\) to 621 or 765 K, with maximum losses of 0.02 or 170 nm/min.

Thermal atomic layer etching of HfO2 can be run at very roughly 500 to 600 K, with HF pressures of the order of 0.1 to 1 Torr, while a second reactant removes the fluorinated layer. The example's HF pressure is at the upper end of that range; its water and HfF4 pressures are assumptions, since the values at a reacting surface depend on flow and geometry. At the example's pressures the model places such temperatures in the solid-fluoride region, which is compatible with the need for a second reactant. At lower HF pressure this holds only if the gas is dry enough: with 0.1 Torr HF and 0.02 Torr H2O, \(T_s\) falls to about 523 K, and oxide is the stable solid just above it. It does not explain why fluorination slows down, which is a matter of kinetics. The real layer also breaks the assumption of bulk HfF4. An assumed excess surface energy of 0.5 J/m², spread over a 1 nm film of density 7 g/cm³, raises the solid's average free energy by 18 kJ/mol and lowers \(T_{sub}\), taken for removal of the whole film, to 636 K. The same term lowers \(T_s\) to about 710 K and \(p_{H_2O}^*\) to about \(6\times10^{-3}\) Torr. An excess of the opposite sign would raise both temperatures.

Two gas-phase omissions are negligible here. Quantized HF rotation changes \(D_g\) by −1.6 J/mol at \(T_g\), and a rough estimate of HF dimerization gives about four dimers per million monomers. Oxyfluorides, anharmonic solids, surface barriers and transport are not sized. A stable oxyfluoride would add a fourth free energy to the comparison and could shift every boundary. The full table and the remaining values are in the numerical output.

## Computed values

```
Rough inputs; reaction enthalpies at 298.15 K, kJ/mol:
  gas 60, solid -200, sub 260
Bond lengths, angstrom: {'HF': 0.92, 'H2O': 0.96, 'HfF4g': 1.9} ; water angle 105 deg
Modes as (wavenumber in 1/cm, count):
  HfO2: [(150, 3), (400, 6)]
  HF: [(4000, 1)]
  H2O: [(1600, 1), (3700, 1), (3800, 1)]
  HfF4s: [(150, 6), (250, 5), (500, 4)]
  HfF4g: [(670, 1), (150, 2), (650, 3), (180, 3)]
Pressures, Torr: {'HF': 1.0, 'H2O': 0.001, 'HfF4g': 1e-06}
ln Q: gas -21.011, solid -0.575, sub -20.436
Standard free energies, kJ/mol; last three are reactions
T(K)    HfO2      HF     H2O   HfF4s   HfF4g     gas   solid     sub
 300  -17.31  -52.09  -56.61 -234.29  -38.54   73.91 -121.84  195.75
 400  -24.07  -69.92  -76.01 -247.42  -72.80   78.93  -95.69  174.62
 500  -32.50  -88.47  -96.27 -263.40 -109.45   84.39  -69.56  153.95
 600  -42.32 -107.61 -117.24 -281.73 -148.09   90.19  -43.45  133.64
 700  -53.32 -127.25 -138.81 -302.05 -188.43   96.27  -17.35  113.62
 800  -65.36 -147.30 -160.92 -324.10 -230.24  102.48    8.62   93.86
 900  -78.30 -167.72 -183.51 -347.68 -273.36  108.80   34.48   74.32
1000  -92.06 -188.46 -206.54 -372.62 -317.65  115.17   60.20   54.97
1100 -106.55 -209.51 -229.99 -398.78 -362.99  121.62   85.83   35.79
1200 -121.72 -230.84 -253.81 -426.06 -409.30  128.16  111.40   16.76
Gas-route bisection: low, high, middle (K), drive (kJ/mol)
    300.000  1200.000   750.000   -31.646
    300.000   750.000   525.000    -5.874
    300.000   525.000   412.500     7.551
    412.500   525.000   468.750     0.796
Halvings to 0.01 K: 17
Root from table (K), continuous model (K), energy bound (kJ/mol)
  gas: 475.38, 475.01, 0.101
  solid: 781.19, 781.27, 0.053
  sub: 685.63, 685.59, 0.047
Continuous-etch onset: 685.6 K = 412.5 deg C
Driving energies gas, solid, sub (kJ/mol):
  at 475.4 K: -0.00, -78.27, 78.27
  at 573.0 K: -11.48, -53.24, 41.76
Water pressure where boundaries meet: 8.485e-03 Torr
Wet case H2O 0.02 Torr, roots (K): gas 841.8, solid 653.7, sub 685.6
Regime map trials: dry order 82, wet 26
Root shift per tenfold Q (K): gas 76.5, solid -58.7, sub 35.6
Densities (g/cm3): oxide 10.0, fluoride 7.0
Saturation pressure (Torr), maximum oxide-equivalent loss (nm/min):
  475.4 K: 2.54e-15, 5.37e-09
  573.0 K: 1.57e-10, 3.03e-04
  685.6 K: 1.00e-06, 1.77e+00
HfF4 pressure (Torr), T_sub (K), maximum loss (nm/min):
  1e-08, 621.3, 1.85e-02
  1e-04, 765.2, 1.67e+02
gas root for enthalpy error -/+10 kJ/mol (K): 392.1, 560.1
sub root for enthalpy error -/+10 kJ/mol (K): 658.5, 712.7
Surface term: 0.5 J/m2, 1.0 nm, 18.2 kJ/mol; T_sub 636.4 K
Quantum HF rotation, gas drive: -1.60 J/mol
HF dimer inputs: -20.0 kJ/mol, -90.0 J/(mol K); dimer/monomer 4.2e-06
```
